# Bipolar turn-off with cosine modes on a shrinking plasma: a numerical check

```python
"""Bipolar turn-off by cosine modes on a plasma region with moving edges.

Result under test: p_t = D p_xx - p/tau on x1(t)<x<x2(t) becomes a set of
ordinary equations for v_k, p = sum_k v_k cos(k pi (x-x1)/(x2-x1)).
Edge motion couples the modes; the k=0 equation is total charge balance.
The high-k tail fixed by the edge slopes g1,g2 is summed in closed form.
Symbols: Dn,Dp electron/hole diffusivities; D ambipolar diffusivity;
H emitter leakage coefficient (leakage flux H p^2); tau lifetime.
Internal units: density 1e16 cm^-3, length um, time us. Currents are
number fluxes in units of 1e18 cm^-2 s^-1.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import fsolve

Q_E = const.e
WIDTH, TAU, RAMP, T_END = 100.0, 5.0, 0.2, 1.2
J_FORWARD, J_REVERSE = 50.0, 50.0          # A/cm^2
MU_N, MU_P, TEMP = 800.0, 100.0, 300.0     # cm^2/Vs, K
H_CM = 1e-14                               # cm^4/s
H = H_CM * 1e14
FLUX = 1.0 / (Q_E * 1e18)                  # A/cm^2 -> internal flux
CHARGE = Q_E * 1e12 * 1e6                  # internal charge -> uC/cm^2
THERMAL = const.k * TEMP / Q_E
DN, DP = 100 * MU_N * THERMAL, 100 * MU_P * THERMAL
FEEDBACK = 1e5                             # edge relaxation rate, 1/us


def ambipolar(dn, dp):
    return 2 * dn * dp / (dn + dp)


def current(t):
    fraction = min(t / RAMP, 1.0)
    return FLUX * (J_FORWARD - (J_FORWARD + J_REVERSE) * fraction)


def gradients(j, p1, p2, dn, dp):
    d = ambipolar(dn, dp)
    return (-j / (2 * dp) + H * max(p1, 0.0)**2 / d,
            j / (2 * dn) - H * max(p2, 0.0)**2 / d)


def steady_profile(x, g1, g2, d):
    length = np.sqrt(d * TAU)
    return length * (g2 * np.cosh(x / length)
                     - g1 * np.cosh((WIDTH - x) / length)) / np.sinh(WIDTH / length)


def steady_state(dn, dp):
    d = ambipolar(dn, dp)

    def mismatch(p):
        g1, g2 = gradients(current(0), p[0], p[1], dn, dp)
        return p - steady_profile(np.array([0.0, WIDTH]), g1, g2, d)

    p = fsolve(mismatch, [10.0, 5.0], xtol=1e-12)
    assert np.max(np.abs(mismatch(p))) < 1e-7 and min(p) > 0
    g1, g2 = gradients(current(0), p[0], p[1], dn, dp)
    return p[0], p[1], g1, g2


class CosineModel:
    def __init__(self, modes, closure=True):
        self.k = np.arange(modes + 1)
        self.sign = (-1.0)**self.k
        self.norm = np.where(self.k == 0, 1.0, 2.0)
        self.inv = np.zeros(modes + 1)
        self.inv[1:] = 1 / (self.k[1:] * np.pi)**2
        self.closure = closure
        squares = self.k.astype(float)**2
        difference = squares[None, :] - squares[:, None]
        np.fill_diagonal(difference, 1.0)
        ratio = squares[None, :] / difference
        np.fill_diagonal(ratio, 0.25)
        ratio[0, 0] = 0.0
        self.left = -ratio
        self.right = np.outer(self.sign, self.sign) * ratio
        self.ll = 2 * self.inv
        self.lr = -(1 + self.sign) * self.inv
        self.rr = 2 * self.sign * self.inv
        self.ll[0], self.lr[0], self.rr[0] = 1 / 3, 1 / 6, 1 / 3
        self.same = (1 / 3 - 2 * self.inv.sum()) if closure else 0.0
        self.cross = (-1 / 6 - 2 * (self.sign * self.inv).sum()) if closure else 0.0

    def tail(self, length, g1, g2):
        return 2 * length * (self.sign * g2 - g1) * self.inv

    def edges(self, v, length, g1, g2):
        return (v.sum() + length * (self.cross * g2 - self.same * g1),
                self.sign @ v + length * (self.same * g2 - self.cross * g1))

    def rates(self, v, length, u1, u2, g1, g2, d, tau):
        remainder = v - self.tail(length, g1, g2)
        source = remainder if self.closure else v
        coupling = self.norm * (u1 * (self.left @ source)
                                + u2 * (self.right @ source)) / length
        if self.closure:
            coupling += self.norm * (u1 * g1 * self.ll + u2 * g2 * self.rr
                                     + (u1 * g2 + u2 * g1) * self.lr)
        diffusion = -d * (self.k * np.pi / length)**2 * remainder
        diffusion[0] = d * (g2 - g1) / length
        return diffusion - v / tau + coupling

    def profile(self, xi, v, length, g1, g2):
        remainder = v - self.tail(length, g1, g2)
        return (np.cos(np.pi * np.outer(xi, self.k)) @ remainder
                + length * (g1 * (xi - xi**2 / 2 - 1 / 3)
                            + g2 * (xi**2 / 2 - 1 / 6)))


def simulate(dn, dp, modes=24, closure=True):
    model = CosineModel(modes, closure)
    n, d = modes + 1, ambipolar(dn, dp)
    p1, p2, g1, g2 = steady_state(dn, dp)
    v = model.norm * d / WIDTH * (model.sign * g2 - g1)
    v /= d * (model.k * np.pi / WIDTH)**2 + 1 / TAU
    if closure:
        assert np.allclose(model.edges(v, WIDTH, g1, g2), [p1, p2], atol=0.02)
    gain1 = FEEDBACK * 2 * dp / (FLUX * J_REVERSE)
    gain2 = FEEDBACK * 2 * dn / (FLUX * J_REVERSE)

    def edge_state(t, y):
        length, j = y[n + 1] - y[n], current(t)
        a, b = y[:n].sum(), model.sign @ y[:n]
        for _ in range(10):
            s1, s2 = gradients(j, a, b, dn, dp)
            a, b = model.edges(y[:n], length, s1, s2)
        return a, b, s1, s2

    def derivative(t, y):
        a, b, s1, s2 = edge_state(t, y)
        length = y[n + 1] - y[n]
        u1, u2 = gain1 * max(0.0, -a), -gain2 * max(0.0, -b)
        out = np.empty_like(y)
        out[:n] = model.rates(y[:n], length, u1, u2, s1, s2, d, TAU)
        out[n], out[n + 1] = u1, u2
        out[n + 2] = length * y[0] / TAU
        out[n + 3] = H * (max(a, 0.0)**2 + max(b, 0.0)**2)
        out[n + 4] = d * (s2 - s1) / length - y[n + 4] / TAU
        return out

    start = np.concatenate([v, [0.0, WIDTH, 0.0, 0.0, v[0]]])
    options = dict(method="Radau", rtol=1e-7, atol=1e-8)
    first = solve_ivp(derivative, (0, RAMP), start, **options)
    assert first.success
    second = solve_ivp(derivative, (RAMP, T_END), first.y[:, -1],
                       t_eval=np.linspace(RAMP, T_END, 6),
                       events=lambda t, y: y[n] - 0.01, **options)
    assert second.success
    y = second.y[:, -1]
    a, b, s1, s2 = edge_state(T_END, y)
    return SimpleNamespace(
        model=model, v=y[:n], x1=y[n], x2=y[n + 1], p1=a, p2=b, g1=s1, g2=s2,
        q0=WIDTH * v[0], q=(y[n + 1] - y[n]) * y[0], recombined=y[n + 2],
        leaked=y[n + 3], uncoupled=(y[n + 1] - y[n]) * y[n + 4],
        onset=second.t_events[0][0], speed=derivative(T_END, y)[n],
        times=second.t, path=second.y[n],
        charges=(second.y[n + 1] - second.y[n]) * second.y[0],
        start_p1=p1, start_p2=p2)


def cell_reference(dn, dp, cells=400):
    """Fixed finite volumes; an emptied outer cell leaves the plasma."""
    d, dx = ambipolar(dn, dp), WIDTH / cells
    x = (np.arange(cells) + 0.5) * dx
    _, _, g1, g2 = steady_state(dn, dp)
    p = steady_profile(x, g1, g2, d)
    steps = int(np.ceil(T_END * d / (0.4 * dx**2)))
    dt = T_END / steps
    lo, hi = 0, cells
    for step in range(steps):
        g1, g2 = gradients(current((step + 0.5) * dt), p[lo] - g1 * dx / 2,
                           p[hi - 1] + g2 * dx / 2, dn, dp)
        active = p[lo:hi]
        flow = d * dt / dx**2 * (active[1:] - active[:-1])
        active *= 1 - dt / TAU
        active[:-1] += flow
        active[1:] -= flow
        active[0] -= d * dt / dx * g1
        active[-1] += d * dt / dx * g2
        if p[lo] < 0:
            p[lo + 1] += p[lo]
            p[lo] = 0.0
            lo += 1
        if p[hi - 1] < 0:
            p[hi - 2] += p[hi - 1]
            p[hi - 1] = 0.0
            hi -= 1
    x1 = x[lo + 1] - p[lo + 1] / g1 if lo else 0.0
    x2 = x[hi - 2] - p[hi - 2] / g2 if hi < cells else WIDTH
    return x1, x2, x, p


# Elimination of the field from the two drift-diffusion currents.
rng = np.random.default_rng(4)
field_term, slope = rng.normal(size=2)
jn, jp = DN * (field_term + slope), DP * (field_term - slope)
assert np.isclose(jn, DN / (DN + DP) * (jn + jp) + ambipolar(DN, DP) * slope)
assert np.isclose((jn / DN - jp / DP) / 2, slope)

# Coupling, edge values and charge identity against direct quadrature.
nodes, weights = np.polynomial.legendre.leggauss(120)
xi, weights = (nodes + 1) / 2, weights / 2
small = CosineModel(10)
amplitudes = rng.normal(size=11)
length, u1, u2, g1, g2 = 63.0, 17.0, -9.0, 0.3, -0.2


def trial(z):
    return (np.cos(np.pi * np.outer(z, small.k)) @ amplitudes
            + length * (g1 * (z - z**2 / 2) + g2 * z**2 / 2))


trial_slope = (-np.sin(np.pi * np.outer(xi, small.k)) @ (np.pi * small.k * amplitudes)
               + length * (g1 * (1 - xi) + g2 * xi))
cosines = np.cos(np.pi * np.outer(small.k, xi))
v_trial = small.norm * (cosines @ (weights * trial(xi)))
direct = small.norm * (cosines @ (weights * (u1 * (1 - xi) + u2 * xi)
                                  * trial_slope / length))
moving = small.rates(v_trial, length, u1, u2, g1, g2, 460.0, TAU)
fixed = small.rates(v_trial, length, 0, 0, g1, g2, 460.0, TAU)
coupling_error = np.max(np.abs(moving - fixed - direct))
assert coupling_error < 1e-9
ends = trial(np.array([0.0, 1.0]))
assert np.allclose(small.edges(v_trial, length, g1, g2), ends, atol=1e-10)
charge_rate = length * moving[0] + (u2 - u1) * v_trial[0]
expected_rate = (460 * (g2 - g1) - length * v_trial[0] / TAU
                 + u2 * ends[1] - u1 * ends[0])
assert abs(charge_rate - expected_rate) < 1e-8

# Exact solution between two prescribed moving edges.
D_TEST, WAVE = 460.0, 0.03


def exact(x, t):
    return np.exp(-t / TAU) * (3 + np.exp(-D_TEST * WAVE**2 * t) * np.cos(WAVE * x + 0.4))


def exact_slope(x, t):
    return -WAVE * np.exp(-t / TAU - D_TEST * WAVE**2 * t) * np.sin(WAVE * x + 0.4)


def prescribed_error(coupled):
    model = CosineModel(16)
    basis = np.cos(np.pi * np.outer(model.k, xi))
    initial = model.norm * (basis @ (weights * exact(5 + 90 * xi, 0)))

    def derivative(t, v):
        a, b = 5 + 20 * t, 95 - 15 * t
        return model.rates(v, b - a, 20.0 * coupled, -15.0 * coupled,
                           exact_slope(a, t), exact_slope(b, t), D_TEST, TAU)

    answer = solve_ivp(derivative, (0, 1), initial, method="Radau",
                       rtol=1e-8, atol=1e-10)
    assert answer.success
    values = model.profile(xi, answer.y[:, -1], 55.0,
                           exact_slope(25.0, 1), exact_slope(80.0, 1))
    return np.max(np.abs(values - exact(25 + 55 * xi, 1)))


exact_error, missing_error = prescribed_error(1), prescribed_error(0)
assert exact_error < 1e-3 and missing_error > 20 * exact_error

# Free-edge simulations, convergence and fixed-grid comparison.
main = simulate(DN, DP)
coarse = simulate(DN, DP, modes=12)
fine = simulate(DN, DP, modes=48)
plain = simulate(DN, DP, closure=False)
shift = abs(main.x1 - fine.x1)
plain_shift = abs(plain.x1 - fine.x1)
assert shift < 0.05 and plain_shift > 3 * shift
ref_x1, ref_x2, ref_x, ref_p = cell_reference(DN, DP)
assert main.x1 > 2 and abs(main.x1 - ref_x1) < 0.5
assert abs(main.x2 - ref_x2) < 0.5
inside = (ref_x > main.x1 + 1) & (ref_x < main.x2 - 1)
span = main.x2 - main.x1
mode_p = main.model.profile((ref_x[inside] - main.x1) / span, main.v, span,
                            main.g1, main.g2)
profile_error = np.max(np.abs(mode_p - ref_p[inside])) / mode_p.max()
assert profile_error < 0.05 and mode_p.min() > 0
assert abs(main.p1) < 0.01

D_MAIN = ambipolar(DN, DP)
equal = simulate(D_MAIN, D_MAIN)
eq_x1, eq_x2, _, _ = cell_reference(D_MAIN, D_MAIN)
assert equal.x1 > 2 and equal.x2 < WIDTH - 2
assert abs(equal.x1 - eq_x1) < 0.5 and abs(equal.x2 - eq_x2) < 0.5
assert abs(equal.x1 + equal.x2 - WIDTH) < 0.01

terminal = FLUX * ((J_FORWARD - J_REVERSE) * RAMP / 2 - J_REVERSE * (T_END - RAMP))
imbalance = (main.q0 + terminal - main.recombined - main.leaked - main.q) / main.q0
uncoupled_error = (main.uncoupled - main.q) / main.q
assert abs(imbalance) < 5e-4 and abs(uncoupled_error) > 0.05

# Size effects outside the model using rough typical material parameters.
DOPING, EPS_R, V_SAT, E_CRIT = 3e14, 9.7, 1e7, 2.0
AUGER, MASS, VALLEYS, HOT = 7e-31, 0.4, 3, 400.0
space_charge = Q_E * DOPING + J_REVERSE / V_SAT
field = space_charge * main.x1 * 1e-4 / (EPS_R * const.epsilon_0 / 100)
voltage = field * main.x1 * 1e-4 / 2
displacement = Q_E * DOPING * main.speed * 100
edge_layer = DOPING / 1e16 / main.g1 * 1000
auger_ratio = AUGER * (main.start_p1 * 1e16)**2 * TAU * 1e-6
band_density = 2 * VALLEYS * (2 * np.pi * MASS * const.m_e * const.k * TEMP
                              / const.h**2)**1.5 / 1e6
hot_scale = (HOT / TEMP)**-1                # mobility T^-2 times thermal voltage T
hot = simulate(DN * hot_scale, DP * hot_scale)
anisotropic = simulate(1.2 * DN, DP)

print(f"Base width {WIDTH:.0f} um; lifetime {TAU:.1f} us; temperature {TEMP:.0f} K")
print(f"Electron, hole mobility: {MU_N:.0f}, {MU_P:.0f} cm2/Vs (rough)")
print(f"Emitter leakage coefficient: {H_CM:.1e} cm4/s (rough)")
print(f"Forward, reverse current magnitude: {J_FORWARD:.0f}, {J_REVERSE:.0f} A/cm2")
print(f"Ramp time {RAMP:.1f} us; end time {T_END:.1f} us")
print(f"Electron, hole, ambipolar diffusivity: {DN/100:.3f}, {DP/100:.3f}, {D_MAIN/100:.3f} cm2/s")
print(f"Ambipolar diffusion length: {np.sqrt(D_MAIN*TAU):.2f} um")
print(f"Anode share of reverse extraction: {DN/(DN+DP):.4f}")
print(f"Initial anode, cathode density: {main.start_p1:.3f}, {main.start_p2:.3f} x1e16 cm-3")
print(f"Anode edge starts moving (0.01 um travel): {main.onset:.4f} us")
for t, x, q in zip(main.times, main.path, main.charges):
    print(f"Time {t:.1f} us: anode edge {x:.3f} um, plasma charge {q*CHARGE:.3f} uC/cm2")
print(f"Final cathode edge: {main.x2:.3f} um; density there {main.p2:.3f} x1e16 cm-3")
print(f"Final plasma width: {span:.3f} um; peak density {mode_p.max():.3f} x1e16 cm-3")
print(f"Final anode slope: {main.g1:.4f} x1e16 cm-3/um; edge speed {main.speed:.2f} um/us")
print(f"Initial charge: {main.q0*CHARGE:.3f} uC/cm2")
print(f"Net terminal charge: {terminal*CHARGE:.3f} uC/cm2")
print(f"Recombined charge: {main.recombined*CHARGE:.3f} uC/cm2")
print(f"Emitter leakage charge: {main.leaked*CHARGE:.3f} uC/cm2")
print(f"Final charge: {main.q*CHARGE:.3f} uC/cm2")
print(f"Charge imbalance / initial charge: {imbalance:.2e}")
print(f"Final charge error without k=0 coupling: {100*uncoupled_error:.2f} %")
print(f"Anode edge with highest mode 12, 24, 48: {coarse.x1:.4f}, {main.x1:.4f}, {fine.x1:.4f} um")
print(f"Mode convergence shift 24 to 48: {shift:.5f} um")
print(f"Plain truncation, highest mode 24: edge {plain.x1:.4f} um, error {plain_shift:.4f} um")
print(f"Fixed-grid anode edge: {ref_x1:.4f} um; profile difference {100*profile_error:.3f} %")
print(f"Equal mobilities, mode edges: {equal.x1:.3f}, {equal.x2:.3f} um")
print(f"Equal mobilities, grid edges: {eq_x1:.3f}, {eq_x2:.3f} um")
print(f"Coupling quadrature error: {coupling_error:.1e} x1e16 cm-3/us")
print(f"Exact-solution error with, without coupling: {exact_error:.2e}, {missing_error:.2e} x1e16 cm-3")
print(f"Rough doping {DOPING:.1e} cm-3; relative permittivity {EPS_R:.1f}")
print(f"Rough saturation speed {V_SAT:.1e} cm/s; breakdown field {E_CRIT:.1f} MV/cm")
print(f"Depletion peak field if all holes move at saturation speed {field/1e6:.4f} MV/cm; voltage {voltage:.1f} V")
print(f"Displacement current from swept doping: {displacement:.3f} A/cm2")
print(f"Edge layer where plasma is below doping: {edge_layer:.2f} nm")
print(f"Rough Auger coefficient {AUGER:.1e} cm6/s; initial rate times lifetime {auger_ratio:.4f}")
print(f"Rough electron mass {MASS:.1f} m_e; valleys {VALLEYS}")
print(f"Initial peak density / conduction-band density: {main.start_p1*1e16/band_density:.5f}")
print(f"At {HOT:.0f} K, mobility taken as T^-2: anode edge {hot.x1:.3f} um")
print(f"Electron mobility raised 20 %: anode edge {anisotropic.x1:.3f} um")
print("verified")
```

Printed output:

```
Base width 100 um; lifetime 5.0 us; temperature 300 K
Electron, hole mobility: 800, 100 cm2/Vs (rough)
Emitter leakage coefficient: 1.0e-14 cm4/s (rough)
Forward, reverse current magnitude: 50, 50 A/cm2
Ramp time 0.2 us; end time 1.2 us
Electron, hole, ambipolar diffusivity: 20.682, 2.585, 4.596 cm2/s
Ambipolar diffusion length: 47.94 um
Anode share of reverse extraction: 0.8889
Initial anode, cathode density: 12.743, 4.539 x1e16 cm-3
Anode edge starts moving (0.01 um travel): 0.4828 us
Time 0.2 us: anode edge 0.000 um, plasma charge 95.508 uC/cm2
Time 0.4 us: anode edge 0.000 um, plasma charge 81.246 uC/cm2
Time 0.6 us: anode edge 3.876 um, plasma charge 68.026 uC/cm2
Time 0.8 us: anode edge 12.392 um, plasma charge 55.385 uC/cm2
Time 1.0 us: anode edge 22.688 um, plasma charge 43.276 uC/cm2
Time 1.2 us: anode edge 34.734 um, plasma charge 31.670 uC/cm2
Final cathode edge: 100.000 um; density there 1.745 x1e16 cm-3
Final plasma width: 65.266 um; peak density 3.902 x1e16 cm-3
Final anode slope: 0.6036 x1e16 cm-3/um; edge speed 65.09 um/us
Initial charge: 103.411 uC/cm2
Net terminal charge: -50.000 uC/cm2
Recombined charge: 16.477 uC/cm2
Emitter leakage charge: 5.266 uC/cm2
Final charge: 31.670 uC/cm2
Charge imbalance / initial charge: -1.64e-05
Final charge error without k=0 coupling: -49.04 %
Anode edge with highest mode 12, 24, 48: 34.7379, 34.7342, 34.7337 um
Mode convergence shift 24 to 48: 0.00050 um
Plain truncation, highest mode 24: edge 34.3876 um, error 0.3461 um
Fixed-grid anode edge: 34.7518 um; profile difference 0.104 %
Equal mobilities, mode edges: 12.504, 87.496 um
Equal mobilities, grid edges: 12.512, 87.488 um
Coupling quadrature error: 7.5e-14 x1e16 cm-3/us
Exact-solution error with, without coupling: 6.01e-06, 2.02e-01 x1e16 cm-3
Rough doping 3.0e+14 cm-3; relative permittivity 9.7
Rough saturation speed 1.0e+07 cm/s; breakdown field 2.0 MV/cm
Depletion peak field if all holes move at saturation speed 0.2146 MV/cm; voltage 372.7 V
Displacement current from swept doping: 0.313 A/cm2
Edge layer where plasma is below doping: 49.70 nm
Rough Auger coefficient 7.0e-31 cm6/s; initial rate times lifetime 0.0568
Rough electron mass 0.4 m_e; valleys 3
Initial peak density / conduction-band density: 0.00669
At 400 K, mobility taken as T^-2: anode edge 38.522 um
Electron mobility raised 20 %: anode edge 35.624 um
verified
```
